# Does Spinning the Sample Shift the Larmor Frequency? A Referee's Comment: test program

```python
"""
Result under test: for a spin-1/2 in a static field B along +z, a coil turning
about B at signed rate nu_c receives |nu0| + sgn(gamma)*nu_c, whereas turning
the sample leaves the line in a static coil unshifted, apart from a term of
second order in the transverse shielding element. Shielding is the only
interaction included: dipolar coupling and the field of the sample's rotating
charges are left out, and either can shift the line by more than that term.

Symbols: gamma = gyromagnetic ratio; nu0 = -gamma*B/(2 pi), signed precession
frequency; sample_hz, coil_hz = signed rotation rates about +z, positive being
counterclockwise seen with B pointing at the viewer; coupling = 1 - shielding
tensor, fixed in the sample; tilt = angle between local field and z.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.signal.windows import blackmanharris
from scipy.special import jv

TWO_PI = 2 * math.pi
DURATION = 10.0
POINTS = 2000
times = np.arange(POINTS) * DURATION / POINTS
window = blackmanharris(POINTS, sym=False)


def transverse_magnetization(gamma_b_hz, coupling, sample_hz):
    """Integrate dm/dt = gamma m x B_local with the tensor turning in the lab."""
    def rate(t, m):
        c = math.cos(TWO_PI * sample_hz * t)
        s = math.sin(TWO_PI * sample_hz * t)
        turn = np.array([[c, -s, 0.0], [s, c, 0.0], [0.0, 0.0, 1.0]])
        local = turn @ coupling @ turn.T @ np.array([0.0, 0.0, 1.0])
        bx, by, bz = TWO_PI * gamma_b_hz * local
        return [m[1] * bz - m[2] * by,
                m[2] * bx - m[0] * bz,
                m[0] * by - m[1] * bx]
    run = solve_ivp(rate, (0.0, DURATION), [0.0, 1.0, 0.0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[0] + 1j * run.y[1]


def line_frequency(signal):
    """Frequency of the strongest line; positive only for a real signal."""
    weighted = window * signal
    grid = np.fft.fftfreq(POINTS, DURATION / POINTS)
    height = np.abs(np.fft.fft(weighted))
    if np.isrealobj(signal):
        height = np.where(grid > 0, height, 0.0)
    start = grid[np.argmax(height)]
    best = minimize_scalar(
        lambda f: -abs(np.sum(weighted * np.exp(-1j * TWO_PI * f * times))),
        bounds=(start - 0.1, start + 0.1), method="bounded",
        options={"xatol": 1e-9})
    return best.x


def coil_signal(m_plus, coil_hz):
    """Flux: projection of the magnetization on the turning coil axis."""
    angle = TWO_PI * coil_hz * times
    return m_plus.real * np.cos(angle) + m_plus.imag * np.sin(angle)


def predicted_lab_line(gamma_b_hz, c_zz, c_perp, sample_hz):
    along = -gamma_b_hz * c_zz - sample_hz
    across = gamma_b_hz * c_perp
    return sample_hz + math.copysign(math.hypot(along, across), along)


# Slow model: all combinations of turning sample and turning coil
model_larmor = 10.0
model_turn = 1.5
shielding = np.array([[0.05, 0.03, 0.02], [0.03, -0.02, 0.0], [0.02, 0.0, 0.0]])
coupling = np.eye(3) - shielding
print(f"Model: Larmor {model_larmor:.1f} Hz, turning rate {model_turn:.1f} Hz, "
      f"sigma_perp {shielding[0, 2]:.2f}")
print("sign(gamma)  sample/Hz  coil/Hz  simulated line/Hz")
for sign in (1, -1):
    lines = {}
    for sample_hz, coil_rates in ((0.0, (0.0, model_turn, -model_turn)),
                                  (model_turn, (0.0, model_turn))):
        m_plus = transverse_magnetization(sign * model_larmor, coupling, sample_hz)
        lab_line = predicted_lab_line(sign * model_larmor, coupling[2, 2],
                                      coupling[0, 2], sample_hz)
        for coil_hz in coil_rates:
            seen = line_frequency(coil_signal(m_plus, coil_hz))
            assert abs(seen - abs(lab_line - coil_hz)) < 1e-5
            lines[sample_hz, coil_hz] = seen
            print(f"{sign:+d}           {sample_hz:+.1f}       {coil_hz:+.1f}"
                  f"     {seen:.5f}")
    still = lines[0.0, 0.0]
    sample_shift = lines[model_turn, 0.0] - still
    assert abs(sample_shift) < 1e-3 * model_turn
    for coil_hz in (model_turn, -model_turn):
        assert abs(lines[0.0, coil_hz] - still - sign * coil_hz) < 1e-5
    print(f"  shift by turning the sample alone: {sample_shift:+.2e} Hz")
    print(f"  shift by turning the coil alone at {model_turn:+.1f} Hz: "
          f"{lines[0.0, model_turn] - still:+.5f} Hz")

# Limit of the claim: local field tilted away from the rotation axis
small_turn = 0.05
for tilt_deg in (30.0, 60.0):
    tilted = np.eye(3)
    tilted[0, 2] = math.tan(math.radians(tilt_deg))
    up, down = (line_frequency(transverse_magnetization(-model_larmor, tilted, r))
                for r in (small_turn, -small_turn))
    slope = (up - down) / (2 * small_turn)
    expected_slope = 1 - math.cos(math.radians(tilt_deg))
    assert abs(slope - expected_slope) < 1e-3
    print(f"Tilt {tilt_deg:.0f} deg: simulated line shift per sample turning rate "
          f"{slope:.4f}, 1-cos(tilt) {expected_slope:.4f}")

# Real nuclei in a strong field
field = 1.0
turn_hz = 100.0
print(f"Field {field:.1f} T, turning rate {turn_hz:+.0f} Hz")
larmor = {}
for name, key in (("proton in water", "shielded proton mag. mom."),
                  ("helium-3 gas", "shielded helion mag. mom.")):
    gamma = constants.value(key) / (0.5 * constants.hbar)
    nu0 = -gamma * field / TWO_PI
    larmor[name] = nu0
    with_coil = abs(nu0 - turn_hz)
    print(f"{name}: gamma {gamma:+.6e} rad/(s T)")
    print(f"  signed precession frequency {nu0 / 1e6:+.6f} MHz")
    print(f"  static coil {abs(nu0) / 1e6:.6f} MHz, "
          f"turning coil {with_coil / 1e6:.6f} MHz")
    print(f"  shift {with_coil - abs(nu0):+.3f} Hz")

# Shielding part of the residual effect of turning the sample, needing more than
# double precision
mp.mp.dps = 40
sigma_perp = mp.mpf("1e-4")
nu_p = mp.mpf(larmor["proton in water"])


def precise_line(sample_hz):
    along = nu_p - sample_hz
    root = mp.sqrt(along**2 + (nu_p * sigma_perp)**2)
    return abs(sample_hz + mp.sign(along) * root)


residual = precise_line(mp.mpf(turn_hz)) - precise_line(mp.mpf(0))
leading = -sigma_perp**2 / 2 * turn_hz
assert abs(residual / leading - 1) < 1e-4
print(f"Proton, sigma_perp {float(sigma_perp) * 1e6:.0f} ppm, turning sample: "
      f"shift {float(residual):+.4e} Hz")

# Ring of spins carried through a transverse variation of the field
modulation_hz = 50.0
beta = modulation_hz / turn_hz
period_times = np.linspace(0.0, 1 / turn_hz, 2001)
azimuths = np.arange(64) * TWO_PI / 64
position_angle = TWO_PI * turn_hz * period_times[None, :] + azimuths[:, None]
local_offset = TWO_PI * modulation_hz * np.cos(position_angle)
phase = cumulative_trapezoid(local_offset, period_times, axis=1, initial=0.0)
ring_signal = np.exp(1j * phase).mean(axis=0)
print(f"Ring: field modulation {modulation_hz:.0f} Hz, sample turning "
      f"{turn_hz:.0f} Hz, beta {beta:.2f}")
for order in range(-2, 3):
    carrier = np.exp(-1j * TWO_PI * order * turn_hz * period_times)
    weight = np.mean((ring_signal * carrier)[:-1])
    assert abs(weight - jv(order, beta)**2) < 1e-5
    print(f"  line at {order * turn_hz:+.0f} Hz from centre: "
          f"weight {weight.real:.5f}")

print("OK")
```

It prints:

```
Model: Larmor 10.0 Hz, turning rate 1.5 Hz, sigma_perp 0.02
sign(gamma)  sample/Hz  coil/Hz  simulated line/Hz
+1           +0.0       +0.0     10.00200
+1           +0.0       +1.5     11.50200
+1           +0.0       -1.5     8.50200
+1           +1.5       +0.0     10.00174
+1           +1.5       +1.5     11.50174
  shift by turning the sample alone: -2.61e-04 Hz
  shift by turning the coil alone at +1.5 Hz: +1.50000 Hz
-1           +0.0       +0.0     10.00200
-1           +0.0       +1.5     8.50200
-1           +0.0       -1.5     11.50200
-1           +1.5       +0.0     10.00235
-1           +1.5       +1.5     8.50235
  shift by turning the sample alone: +3.53e-04 Hz
  shift by turning the coil alone at +1.5 Hz: -1.50000 Hz
Tilt 30 deg: simulated line shift per sample turning rate 0.1340, 1-cos(tilt) 0.1340
Tilt 60 deg: simulated line shift per sample turning rate 0.5000, 1-cos(tilt) 0.5000
Field 1.0 T, turning rate +100 Hz
proton in water: gamma +2.675153e+08 rad/(s T)
  signed precession frequency -42.576385 MHz
  static coil 42.576385 MHz, turning coil 42.576485 MHz
  shift +100.000 Hz
helium-3 gas: gamma -2.037895e+08 rad/(s T)
  signed precession frequency +32.434100 MHz
  static coil 32.434100 MHz, turning coil 32.434000 MHz
  shift -100.000 Hz
Proton, sigma_perp 100 ppm, turning sample: shift -5.0000e-07 Hz
Ring: field modulation 50 Hz, sample turning 100 Hz, beta 0.50
  line at -200 Hz from centre: weight 0.00094
  line at -100 Hz from centre: weight 0.05869
  line at +0 Hz from centre: weight 0.88073
  line at +100 Hz from centre: weight 0.05869
  line at +200 Hz from centre: weight 0.00094
OK
```
